# Regularized Inverse Laplace Transformation of Trap-Emission Transients and Its Rate Resolution: a program that tests the result

```python
"""
Regularized inverse Laplace transformation of a trap-emission transient.
Result under test: on an unlimited axis x = ln(rate), Tikhonov inversion with parameter alpha
has the point-spread function
    h(x) = coth(pi wc) sin(wc x) / (pi sinh x),  cosh(pi wc) = pi/alpha^2,
so the smallest resolved log-rate spacing d_S of two equally weighted lines
falls only as 1/ln(1/noise). A finite rate window or unequal weights raise it.
Symbols: s emission rate, t time, C capacitance, y = 1-(C/Cref)^2,
u(x) spectrum weighted so that a line of amplitude a has weight a/sqrt(s),
sv singular values, eps noise per mode, E prior size per mode, alpha = eps/E.
The device is a Schottky contact on n-GaN with rough typical parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares, minimize_scalar
from scipy.special import ellipj, ellipkm1

rng = np.random.default_rng(12)
q, hbar = sc.e, sc.hbar
temperature = 300.0
kT_J = sc.k * temperature
kT = kT_J / q
mass_ratio, eps_r = 0.2, 9.0
mass, permittivity = mass_ratio * sc.m_e, eps_r * sc.epsilon_0
donors, traps = 1e22, 1e20              # m^-3
cross_section = 1e-19                   # m^2
bending = 4.0                           # V
area = np.pi * (0.25e-3) ** 2           # m^2
noise_C = 1e-16                         # F
wide_pair = np.array([0.600, 0.570])    # eV below the conduction band
close_pair = np.array([0.600, 0.588])

# ---------- emission rate from detailed balance ----------
def emission_rate(depth):
    prefactor = 2 * mass * kT_J**2 / (np.pi**2 * hbar**3)
    return cross_section * prefactor * np.exp(-depth / kT)

def flux_integrand(z):
    energy = z * kT_J
    density = (2 * mass)**1.5 * np.sqrt(energy) / (2 * np.pi**2 * hbar**3)
    return np.sqrt(2 * energy / mass) * density * np.exp(-z) * kT_J

direct_rate = cross_section * quad(flux_integrand, 0, 60)[0] * np.exp(-0.6 / kT)
assert abs(direct_rate / emission_rate(0.6) - 1) < 1e-6

# ---------- depletion layer with permanently filled edge region ----------
Nc = 2 * (mass * kT_J / (2 * np.pi * hbar**2))**1.5
fermi_depth = kT * np.log(Nc / donors)
width0 = np.sqrt(2 * permittivity * bending / (q * donors))
dt, n_time = 1e-3, 4000
t = (np.arange(n_time) + 0.5) * dt

def edge_length(depth):
    return np.sqrt(2 * permittivity * (depth - fermi_depth) / (q * donors))

def depletion_width(depths, times):
    lam = edge_length(depths)[:, None]
    filled = traps * np.exp(-emission_rate(depths)[:, None] * times)
    a = donors - filled.sum(0)
    b = (2 * lam * (filled - traps)).sum(0)
    c = (lam**2 * (traps - filled)).sum(0) - 2 * permittivity * bending / q
    return (-b + np.sqrt(b * b - 4 * a * c)) / (2 * a)

def capacitance(depths, times):
    return permittivity * area / depletion_width(depths, times)

# Check the width by integrating x * charge density directly.
t_check = np.array([0.05])
w_check = depletion_width(wide_pair, t_check)[0]
n_cells = 200000
pos = (np.arange(n_cells) + 0.5) * w_check / n_cells
charge = np.full(n_cells, donors)
for depth in wide_pair:
    left = traps * np.exp(-emission_rate(depth) * t_check[0])
    charge -= np.where(pos < w_check - edge_length(depth), left, traps)
voltage = q / permittivity * np.sum(pos * charge) * w_check / n_cells
assert abs(voltage / bending - 1) < 1e-5

C_ends = capacitance(wide_pair, np.array([0.0, 1e3]))
y_start = 1 - (C_ends[0] / C_ends[1])**2
amp_first = traps / donors * (1 - edge_length(wide_pair) / width0)**2
assert abs(y_start / amp_first.sum() - 1) < 0.03

# ---------- damping of log-frequencies by the Laplace kernel ----------
z = np.linspace(-70, 6, 40001)
for omega in (0.5, 1.5, 3.0):
    values = np.exp(z / 2 + 1j * omega * z - np.exp(z))
    transform = np.sum(values) * (z[1] - z[0])
    assert abs(abs(transform)**2 * np.cosh(np.pi * omega) / np.pi - 1) < 1e-5

# ---------- discretized kernel and its singular values ----------
s_min, s_max, n_rate = 0.5, 500.0, 300
log_span = np.log(s_max / s_min)
dx = log_span / n_rate
x = np.log(s_min) + (np.arange(n_rate) + 0.5) * dx
s = np.exp(x)
kernel = np.sqrt(dt) * np.exp(-np.outer(t, s)) * np.sqrt(s * dx)
kernel -= kernel.mean(0)                # makes the unknown baseline harmless
U, sv, Vt = np.linalg.svd(kernel, full_matrices=False)
U, sv, V = U[:, :40], sv[:40], Vt[:40].T

gram = dx * np.sqrt(np.outer(s, s)) / (s[:, None] + s[None, :])
lam_gram = np.linalg.eigvalsh(gram)[::-1]
small = (s_min / s_max)**2
rank_bounds = {}
for k in (4, 8, 12):
    arg = (2 * np.arange(1, k + 1) - 1) * ellipkm1(small) / (2 * k)
    poles = s_max * ellipj(arg, 1 - small)[2]
    r = np.prod((s[:, None] - poles) / (s[:, None] + poles), axis=1)
    rank_bounds[k] = lam_gram[0] * np.max(r**2)
    assert lam_gram[k] <= rank_bounds[k] * (1 + 1e-8)
decrement = np.log(lam_gram[4] / lam_gram[12]) / 8
assert np.pi**2 / (log_span + 2) < decrement < np.pi**2 / log_span

# ---------- inversion with likelihood choice of alpha ----------
def recover(cap, noise):
    ref = cap[-400:].mean()
    y = 1 - (cap / ref)**2
    beta = U.T @ (np.sqrt(dt) * (y - y.mean()))
    eps = 2 * noise / ref * np.sqrt(dt)
    def cost(log_E):
        variance = np.exp(2 * log_E) * sv**2 + eps**2
        return np.sum(np.log(variance) + beta**2 / variance)
    best = minimize_scalar(cost, bounds=(np.log(1e-5), np.log(0.1)),
                           method="bounded")
    prior = np.exp(best.x)
    alpha = eps / prior
    u = V @ (sv * beta / (sv**2 + alpha**2)) / np.sqrt(dx)
    return u, alpha, prior, eps, y

def peak_positions(u):
    i = np.arange(1, n_rate - 1)
    top = (u[i] > u[i-1]) & (u[i] >= u[i+1]) & (u[i] > 0.3 * u.max())
    i = i[top]
    shift = 0.5 * (u[i-1] - u[i+1]) / (u[i-1] - 2 * u[i] + u[i+1])
    return x[i] + shift * dx

clean_wide, clean_close = capacitance(wide_pair, t), capacitance(close_pair, t)
data = clean_wide + noise_C * rng.standard_normal(n_time)
u, alpha, prior, eps, y = recover(data, noise_C)
found = peak_positions(u)
true_wide, true_close = emission_rate(wide_pair), emission_rate(close_pair)

# ---------- point-spread function and resolution ----------
def cutoff(a):
    return np.arccosh(np.pi / a**2) / np.pi

def spread(dist, wc):
    d = np.abs(dist) + 1e-9
    return np.sin(wc * d) / (np.pi * np.sinh(d) * np.tanh(np.pi * wc))

def resolution(wc):
    def curvature(d):
        coth = 1 / np.tanh(d)
        return ((2 * coth**2 - 1 - wc**2) * np.sin(wc * d)
                - 2 * wc * coth * np.cos(wc * d))
    return 2 * brentq(curvature, 0.5 / wc, np.pi / wc)

wc = cutoff(alpha)
d_min = resolution(wc)
ratio_c = np.pi / alpha**2
for dist in (0.2, 0.7, 1.5):
    integral = quad(lambda w: np.cos(w * dist) * ratio_c
                    / (np.cosh(np.pi * w) + ratio_c), 0, 25, limit=300)[0] / np.pi
    assert abs(integral - spread(dist, wc)) < 1e-6
grid = np.linspace(-10, 10, 401)
h_grid = grid[1] - grid[0]
ideal = h_grid / (2 * np.cosh((grid[:, None] - grid[None, :]) / 2))
column = np.linalg.solve(ideal + alpha**2 * np.eye(401), ideal[:, 200]) / h_grid
assert np.max(np.abs(column - spread(grid, wc))) < 2e-3 * spread(0, wc)
mid = n_rate // 2
instrument = V @ (sv**2 / (sv**2 + alpha**2) * V[mid]) / dx
psf_error = np.max(np.abs(instrument - spread(x - x[mid], wc))) / spread(0, wc)
assert psf_error < 0.10
for scale, dip in ((0.95, False), (1.05, True)):
    half = scale * d_min / 2
    centre = 2 * spread(half, wc)
    beside = spread(half - 0.01, wc) + spread(half + 0.01, wc)
    assert (beside > centre) == dip

# ---------- does the spectrum separate the levels? ----------
assert len(found) == 2
assert np.max(np.abs(found - np.log(true_wide))) < d_min / 2
n_draws = 200
def fraction_two(clean):
    hits = 0
    for _ in range(n_draws):
        noisy = clean + noise_C * rng.standard_normal(n_time)
        hits += len(peak_positions(recover(noisy, noise_C)[0])) == 2
    return hits / n_draws
frac_wide, frac_close = fraction_two(clean_wide), fraction_two(clean_close)
assert frac_wide > 0.8 and frac_close < 0.2

sep_wide = np.log(true_wide[1] / true_wide[0])
sep_close = np.log(true_close[1] / true_close[0])
wc_needed = brentq(lambda w: resolution(w) - sep_close, 2, 40)
noise_factor = alpha / np.sqrt(np.pi / np.cosh(np.pi * wc_needed))
quiet = noise_C / 1e4
quiet_data = clean_close + quiet * rng.standard_normal(n_time)
quiet_found = peak_positions(recover(quiet_data, quiet)[0])
assert len(quiet_found) == 2

# Without regularization the noise swamps the spectrum.
naive_noise = np.sqrt(np.sum((eps / sv[:25])**2))
noise_gain = naive_noise / np.sqrt(np.sum(u**2) * dx)
assert noise_gain > 10

# ---------- refinement when two levels are assumed ----------
sigma_y = 2 * noise_C / data[-400:].mean()
def linear_fit(log_rates):
    basis = np.column_stack([np.exp(-np.exp(log_rates[0]) * t),
                             np.exp(-np.exp(log_rates[1]) * t), np.ones(n_time)])
    coef = np.linalg.lstsq(basis, y, rcond=None)[0]
    return coef, (basis @ coef - y) / sigma_y
fit = least_squares(lambda p: linear_fit(p)[1], found)
fit_rates = np.exp(fit.x)
fit_error = fit_rates * np.sqrt(np.diag(np.linalg.inv(fit.jac.T @ fit.jac)))
fit_amp = linear_fit(fit.x)[0][:2]
assert np.max(np.abs(fit_rates / true_wide - 1)) < 0.05
assert np.max(np.abs(fit_amp / amp_first - 1)) < 0.10

# ---------- neglected effects ----------
field = q * donors * width0 / permittivity
tunnel_log = (hbar * q * field)**2 / (24 * mass * kT_J**3)
barrier = 4 * np.sqrt(2 * mass) * kT_J**1.5 / (3 * hbar * q * field)
search = minimize_scalar(lambda e: barrier * e**1.5 - e, bounds=(0, 20),
                         method="bounded", options={"xatol": 1e-9})
assert abs(-search.fun / tunnel_log - 1) < 1e-5
assert tunnel_log < d_min
pf_lowering = np.sqrt(q * field / (np.pi * permittivity))
drift = (wide_pair[0] / kT + 2) / temperature

# ---------- printed results ----------
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"mass ratio {mass_ratio}, relative permittivity {eps_r}")
print(f"donors {donors/1e6:.1e} cm^-3, each trap {traps/1e6:.1e} cm^-3")
print(f"cross-section {cross_section*1e4:.1e} cm^2, bending {bending:.1f} eV")
print(f"contact diameter {2e6*np.sqrt(area/np.pi):.0f} um")
print(f"depletion width without traps {width0*1e9:.1f} nm")
print("edge lengths, wide pair", np.round(edge_length(wide_pair)*1e9, 1), "nm")
print(f"final capacitance {C_ends[1]*1e12:.3f} pF")
print(f"capacitance step {(C_ends[1]-C_ends[0])*1e15:.2f} fF")
print(f"noise per sample {noise_C*1e15:.2f} fF")
print(f"samples {n_time}, time step {dt*1e3:.1f} ms")
print(f"rate window {s_min} to {s_max} s^-1, log span {log_span:.4f}")
print("wide pair depths", wide_pair, "eV; rates", np.round(true_wide, 3), "s^-1")
print("close pair depths", close_pair, "eV; rates", np.round(true_close, 3), "s^-1")
print(f"log-rate spacing: wide {sep_wide:.4f}, close {sep_close:.4f}")
print("first-order amplitudes a_i", np.round(amp_first, 6))
print(f"initial y from full depletion model {y_start:.6f}")
for k in (0, 4, 8, 12, 16, 20, 24):
    print(f"singular value k={k}: {sv[k]:.3e} s^0")
for k in (4, 8, 12):
    print(f"Gram eigenvalue k={k}: {lam_gram[k]:.3e}, bound {rank_bounds[k]:.3e}")
print(f"ln eigenvalue decrement {decrement:.4f}, wide law {np.pi**2/log_span:.4f}")
print(f"eps {eps:.3e} s^(1/2), E {prior:.3e} s^(1/2), alpha {alpha:.3e}")
print(f"modes with singular value above alpha: {np.sum(sv > alpha)}")
print(f"unregularized noise / recovered norm, 25 modes: {noise_gain:.1f}")
print(f"cutoff log-frequency {wc:.4f}, resolution d_S {d_min:.4f}")
print(f"smallest resolved rate ratio, equal weights, unlimited window {np.exp(d_min):.3f}")
print(f"smallest resolved depth spacing, equal weights, unlimited window {kT*d_min:.5f} eV")
print(f"instrument vs ideal point spread, max error / peak {psf_error:.4f}")
for factor in (10, 1, 0.1, 0.01):
    d = resolution(cutoff(alpha * factor))
    print(f"noise {noise_C*factor*1e15:.3f} fF: d_S {d:.4f}, ratio {np.exp(d):.3f}")
print("spectrum peaks, wide pair", np.round(np.sort(np.exp(found)), 3), "s^-1")
print(f"two peaks in {n_draws} draws: wide {frac_wide:.3f}, close {frac_close:.3f}")
print(f"close spacing, equal weights, unlimited window: noise lower by {noise_factor:.1f}")
print(f"close spacing, equal weights, unlimited window: averaging longer by {noise_factor**2:.2e}")
print("close pair, noise / 10000: peaks", np.round(np.exp(quiet_found), 3), "s^-1")
print("two-level fit rates", np.round(fit_rates, 3), "s^-1")
print("two-level fit standard errors", np.round(fit_error, 4), "s^-1")
print("two-level fit amplitudes", np.round(fit_amp, 6))
print(f"fit depth spacing {kT*abs(np.log(fit_rates[1]/fit_rates[0])):.5f} eV")
print(f"peak field {field/1e8:.4f} MV/cm")
print(f"tunnelling rise of ln rate at peak field {tunnel_log:.4f}")
print(f"Poole-Frenkel lowering if donor-like {pf_lowering:.4f} eV")
print(f"relative rate change per kelvin {drift:.4f} K^-1")
print(f"Fermi level below band {fermi_depth:.4f} eV, n/Nc {donors/Nc:.5f}")
print("all tests passed")
```

Printed output:

```
temperature 300 K, kT 0.02585 eV
mass ratio 0.2, relative permittivity 9.0
donors 1.0e+16 cm^-3, each trap 1.0e+14 cm^-3
cross-section 1.0e-15 cm^2, bending 4.0 eV
contact diameter 500 um
depletion width without traps 630.8 nm
edge lengths, wide pair [213.9 206.8] nm
final capacitance 24.667 pF
capacitance step 111.68 fF
noise per sample 0.10 fF
samples 4000, time step 1.0 ms
rate window 0.5 to 500.0 s^-1, log span 6.9078
wide pair depths [0.6  0.57] eV; rates [ 4.496 14.35 ] s^-1
close pair depths [0.6   0.588] eV; rates [4.496 7.153] s^-1
log-rate spacing: wide 1.1605, close 0.4642
first-order amplitudes a_i [0.004367 0.004517]
initial y from full depletion model 0.009034
singular value k=0: 1.401e+00 s^0
singular value k=4: 1.370e-01 s^0
singular value k=8: 1.055e-02 s^0
singular value k=12: 7.200e-04 s^0
singular value k=16: 4.414e-05 s^0
singular value k=20: 2.460e-06 s^0
singular value k=24: 1.258e-07 s^0
Gram eigenvalue k=4: 2.807e-02, bound 7.402e-02
Gram eigenvalue k=8: 2.468e-04, bound 6.343e-04
Gram eigenvalue k=12: 2.132e-06, bound 5.434e-06
ln eigenvalue decrement 1.1857, wide law 1.4288
eps 2.564e-07 s^(1/2), E 8.800e-04 s^(1/2), alpha 2.914e-04
modes with singular value above alpha: 14
unregularized noise / recovered norm, 25 modes: 707.5
cutoff log-frequency 5.7677, resolution d_S 0.7021
smallest resolved rate ratio, equal weights, unlimited window 2.018
smallest resolved depth spacing, equal weights, unlimited window 0.01815 eV
instrument vs ideal point spread, max error / peak 0.0320
noise 1.000 fF: d_S 0.9220, ratio 2.514
noise 0.100 fF: d_S 0.7021, ratio 2.018
noise 0.010 fF: d_S 0.5654, ratio 1.760
noise 0.001 fF: d_S 0.4727, ratio 1.604
spectrum peaks, wide pair [ 4.232 15.241] s^-1
two peaks in 200 draws: wide 0.955, close 0.010
close spacing, equal weights, unlimited window: noise lower by 129.2
close spacing, equal weights, unlimited window: averaging longer by 1.67e+04
close pair, noise / 10000: peaks [4.282 7.391] s^-1
two-level fit rates [ 4.501 14.383] s^-1
two-level fit standard errors [0.0061 0.0321] s^-1
two-level fit amplitudes [0.00443  0.004602]
fit depth spacing 0.03004 eV
peak field 0.1268 MV/cm
tunnelling rise of ln rate at peak field 0.1478
Poole-Frenkel lowering if donor-like 0.0901 eV
relative rate change per kelvin 0.0840 K^-1
Fermi level below band 0.1400 eV, n/Nc 0.00446
all tests passed
```
